# Most efficient peak fluence for Gaussian-beam ablation with logarithmic depth: test program

```python
# Result under test: a Gaussian beam, F(r) = F0 exp(-2 r^2/w^2), removes the depth
# z = delta ln(F/Fth) where F > Fth. Removed volume per pulse energy is greatest at
# F0 = e^2 Fth, with the value 2 delta/(e^2 Fth), for every beam radius w.
# F0: peak fluence, Fth: threshold fluence, delta: effective energy penetration depth.
# Internal units: um, uJ, uJ/um^2 (1 J/cm^2 = 0.01 uJ/um^2).
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

JCM2 = 0.01
delta = 0.020
threshold = 0.30 * JCM2
radius = 15.0
E2 = math.exp(2)


def fluence(r, peak, w):
    return peak * math.exp(-2 * r * r / w**2)


def log_law(d, fth):
    return lambda f: d * math.log(f / fth) if f > fth else 0.0


def pulse_energy(peak, w):
    return quad(lambda r: 2 * math.pi * r * fluence(r, peak, w), 0, 6 * w,
                points=[w, 2 * w], epsabs=1e-13, epsrel=1e-11)[0]


def removed_volume(peak, w, law, kinks):
    # kinks: fluences at which the depth law has a corner; they split the integral
    cuts = [w * math.sqrt(math.log(peak / k) / 2) for k in kinks if k < peak]
    edges = sorted([0.0, 4 * w] + cuts)
    return sum(quad(lambda r: 2 * math.pi * r * law(fluence(r, peak, w)), a, b,
                    epsabs=1e-12, epsrel=1e-11)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def efficiency(peak, w, law, kinks):
    return removed_volume(peak, w, law, kinks) / pulse_energy(peak, w)


def global_maximum(function, low, high, count=100):
    # scan in the logarithm of the argument, then refine around the best point
    grid = np.linspace(math.log(low), math.log(high), count)
    values = [function(math.exp(x)) for x in grid]
    i = int(np.argmax(values))
    assert 0 < i < count - 1
    res = minimize_scalar(lambda x: -function(math.exp(x)),
                          bounds=(grid[i - 1], grid[i + 1]), method="bounded",
                          options={"xatol": 1e-9})
    return math.exp(res.x), -res.fun


law = log_law(delta, threshold)

# Volume, energy and efficiency from their definitions against the closed forms
for ratio in (1.3, 3.0, E2, 40.0):
    L, peak = math.log(ratio), ratio * threshold
    assert math.isclose(pulse_energy(peak, radius),
                        math.pi * radius**2 * peak / 2, rel_tol=1e-8)
    assert math.isclose(removed_volume(peak, radius, law, [threshold]),
                        math.pi * delta * radius**2 * L**2 / 4, rel_tol=1e-7)
    assert math.isclose(efficiency(peak, radius, law, [threshold]),
                        delta * L**2 * math.exp(-L) / (2 * threshold), rel_tol=1e-7)

# Numerical search for the optimum at two radii
best_peak, best_eff = global_maximum(
    lambda p: efficiency(p, radius, law, [threshold]), 1.01 * threshold, 200 * threshold)
other_peak, other_eff = global_maximum(
    lambda p: efficiency(p, 40.0, law, [threshold]), 1.01 * threshold, 200 * threshold)
for p, e in ((best_peak, best_eff), (other_peak, other_eff)):
    assert abs(p / threshold / E2 - 1) < 2e-4   # flat maximum limits the location
    assert math.isclose(e, 2 * delta / (E2 * threshold), rel_tol=1e-7)

energy = pulse_energy(best_peak, radius)
volume = removed_volume(best_peak, radius, law, [threshold])

# Fixed pulse energy, variable radius: greatest volume at the same fluence ratio
best_w, _ = global_maximum(
    lambda w: removed_volume(2 * energy / (math.pi * w * w), w, law, [threshold]),
    4.0, 38.0)
fixed_energy_ratio = 2 * energy / (math.pi * best_w**2) / threshold
assert abs(fixed_energy_ratio / E2 - 1) < 4e-4

# Uniform disc of light for comparison
disc_peak, disc_eff = global_maximum(lambda f: law(f) / f, 1.01 * threshold, 200 * threshold)
assert abs(disc_peak / threshold / math.e - 1) < 2e-4
assert math.isclose(best_eff / disc_eff, 2 / math.e, rel_tol=1e-6)

# Crater at the optimum
edge = brentq(lambda r: fluence(r, best_peak, radius) - threshold, 0, 4 * radius)
centre_depth = law(best_peak)
step = 1e-4
edge_slope = law(fluence(edge - step, best_peak, radius)) / step
outside = quad(lambda r: 2 * math.pi * r * fluence(r, best_peak, radius),
               edge, 6 * radius, epsabs=1e-12)[0] / energy
assert abs(edge / radius - 1) < 2e-4
assert abs(centre_depth / (2 * delta) - 1) < 2e-4
assert abs(edge_slope / (4 * delta / radius) - 1) < 5e-4
assert abs(outside * E2 - 1) < 5e-4
assert abs(volume / (math.pi * delta * radius**2) - 1) < 5e-4


# Volume again on a Cartesian mesh, with a mesh convergence test
def mesh_volume(h):
    x = np.arange(-1.6 * radius + h / 2, 1.6 * radius, h)
    r2 = x[:, None]**2 + x[None, :]**2
    z = delta * (np.log(best_peak / threshold) - 2 * r2 / radius**2)
    return np.clip(z, 0, None).sum() * h * h


coarse, fine = mesh_volume(0.1), mesh_volume(0.05)
mesh_shift = abs(fine / coarse - 1)
assert mesh_shift < 1e-4 and abs(fine / volume - 1) < 1e-4

# Window of peak fluence with at least 90 % of the greatest efficiency
rel = lambda q: efficiency(q * threshold, radius, law, [threshold]) / best_eff
low90 = brentq(lambda q: rel(q) - 0.9, 1.1, 7.0)
high90 = brentq(lambda q: rel(q) - 0.9, 8.0, 100.0)

# Neglected effect: second regime with larger penetration depth
delta2 = 0.060
second = []
for fth2 in (1.5 * JCM2, 1.0 * JCM2):
    first_law, second_law = log_law(delta, threshold), log_law(delta2, fth2)
    both = lambda f, a=first_law, b=second_law: max(a(f), b(f))
    cross = math.exp((delta2 * math.log(fth2) - delta * math.log(threshold))
                     / (delta2 - delta))
    kinks = [threshold, cross]
    p, e = global_maximum(lambda q: efficiency(q, radius, both, kinks),
                          1.01 * threshold, 200 * threshold)
    # any depth law: efficiency is the mean of z/F over fluence, and at the
    # optimum it equals the efficiency at the beam centre
    pieces = [threshold] + ([cross] if cross < p else []) + [p]
    mean = sum(quad(lambda f: both(f) / f, a, b)[0]
               for a, b in zip(pieces[:-1], pieces[1:])) / p
    assert math.isclose(mean, e, rel_tol=1e-6)
    assert abs(both(p) / p / e - 1) < 5e-4
    second.append((fth2, cross, p, e))
assert abs(second[0][2] / threshold / E2 - 1) < 2e-4
assert second[1][2] / threshold > 1.2 * E2   # here the e^2 rule fails

# Neglected effect: incubation, Fth(N) = Fth(1) N^(S-1)
pulses, incubation = 100, 0.9
low_threshold = threshold * pulses**(incubation - 1)
low_law = log_law(delta, low_threshold)
_, low_best = global_maximum(lambda p: efficiency(p, radius, low_law, [low_threshold]),
                             1.01 * low_threshold, 200 * low_threshold)
kept = efficiency(best_peak, radius, low_law, [low_threshold]) / low_best
L_inc = 2 + (1 - incubation) * math.log(pulses)
assert abs(kept / ((L_inc / 2)**2 * math.exp(2 - L_inc)) - 1) < 1e-4


# Neglected effect: tilted walls of the crater left by many pulses
def tilted_efficiency(peak, n):
    cosine = lambda r: 1 / math.sqrt(1 + (4 * n * delta * r / radius**2)**2)
    end = brentq(lambda r: fluence(r, peak, radius) * cosine(r) - threshold,
                 0, 4 * radius)
    v = quad(lambda r: 2 * math.pi * r * delta / cosine(r)
             * math.log(fluence(r, peak, radius) * cosine(r) / threshold), 0, end)[0]
    return v / pulse_energy(peak, radius)


assert math.isclose(tilted_efficiency(best_peak, 0), best_eff, rel_tol=1e-6)
tilt_change = tilted_efficiency(best_peak, pulses) / best_eff - 1
tilt_peak, _ = global_maximum(lambda p: tilted_efficiency(p, pulses),
                              1.01 * threshold, 200 * threshold)

# Rough molybdenum data for the remaining estimates
density, molar_mass = 10.28, 95.95          # g/cm3, g/mol
conductivity, heat_capacity = 138.0, 250.0  # W/(m K), J/(kg K)
absorptance, cohesive = 0.4, 6.8            # 1, eV per atom
duration, wavelength, plume_speed = 0.5e-12, 1.03, 1.0e4  # s, um, m/s
atoms = density / molar_mass * const.N_A * 1e-12          # per um3
to_ev = 1e-6 / const.e                                   # uJ to eV
atom_mean = absorptance * energy / (volume * atoms) * to_ev
atom_edge = absorptance * threshold / (delta * atoms) * to_ev
assert abs(atom_mean / atom_edge / (E2 / 2) - 1) < 5e-4
diffusivity = conductivity / (density * 1000 * heat_capacity)
diffusion_nm = math.sqrt(diffusivity * duration) * 1e9
plume_nm = plume_speed * duration * 1e9
rayleigh = math.pi * radius**2 / wavelength

print("Rough parameters for Mo, subpicosecond pulses, vacuum")
print(f"threshold fluence: {threshold/JCM2:.2f} J/cm2")
print(f"penetration depth delta: {delta*1e3:.0f} nm")
print(f"beam radius w (1/e2): {radius:.0f} um")
print(f"optimum F0/Fth, found by search: {best_peak/threshold:.3f}")
print(f"e squared: {E2:.3f}")
print(f"same with w = 40 um: {other_peak/threshold:.3f}")
print(f"same at fixed energy, variable w: {fixed_energy_ratio:.3f}")
print(f"optimum peak fluence: {best_peak/JCM2:.3f} J/cm2")
print(f"pulse energy at optimum: {energy:.3f} uJ")
print(f"crater radius at optimum: {edge:.2f} um")
print(f"central depth at optimum: {centre_depth*1e3:.1f} nm")
print(f"removed volume at optimum: {volume:.3f} um3")
print(f"relative mesh shift of volume (0.1 to 0.05 um): {mesh_shift:.1e}")
print(f"greatest efficiency: {best_eff:.3f} um3/uJ")
print(f"greatest efficiency, converted: {best_eff*0.06:.4f} mm3/(min W)")
print(f"energy fraction outside crater: {outside:.4f}")
for q in (1.5, 2.0, 4.0, 15.0, 30.0):
    print(f"efficiency / greatest at F0/Fth = {q:.1f}: {rel(q):.3f}")
print(f"90 % window of F0/Fth: {low90:.2f} to {high90:.2f}")
print(f"uniform disc, optimum F/Fth: {disc_peak/threshold:.3f}")
print(f"uniform disc, greatest efficiency: {disc_eff:.3f} um3/uJ")
print(f"Gaussian / disc greatest efficiency: {best_eff/disc_eff:.4f}")
print(f"second regime, assumed delta: {delta2*1e3:.0f} nm")
for fth2, cross, p, e in second:
    print(f"second threshold {fth2/JCM2:.1f} J/cm2: crossover {cross/JCM2:.2f} J/cm2")
    print(f"  optimum F0 {p/JCM2:.2f} J/cm2, F0/Fth {p/threshold:.2f}")
    print(f"  greatest efficiency {e:.3f} um3/uJ")
print(f"number of pulses N: {pulses}, incubation exponent S: {incubation}")
print(f"threshold after N pulses: {low_threshold/JCM2:.3f} J/cm2")
print(f"optimum peak fluence for a pulse at that threshold: {E2*low_threshold/JCM2:.3f} J/cm2")
print(f"efficiency kept at old optimum / new greatest: {kept:.3f}")
print(f"edge slope after 1 pulse: {edge_slope:.5f}")
print(f"edge slope after N pulses: {pulses*edge_slope:.3f}")
print(f"efficiency change by tilted walls, next pulse after N: {100*tilt_change:.1f} %")
print(f"optimum F0/Fth for next pulse after N, crater cut at the same peak fluence: {tilt_peak/threshold:.2f}")
print(f"crater depth after N pulses: {pulses*centre_depth:.2f} um")
print(f"Rayleigh range at {wavelength:.2f} um wavelength: {rayleigh:.0f} um")
print(f"pulse duration: {duration*1e12:.1f} ps")
print(f"sqrt(D t) in pulse for room-temperature equilibrium D, not the range of hot electrons: {diffusion_nm:.1f} nm")
print(f"plume travel in pulse at {plume_speed/1e3:.0f} km/s: {plume_nm:.1f} nm")
print(f"absorptance (rough): {absorptance:.1f}")
print(f"all absorbed energy, also that left in the target, per removed atom: {atom_mean:.1f} eV")
print(f"absorbed energy per atom at crater floor: {atom_edge:.2f} eV")
print(f"cohesive energy (rough): {cohesive:.1f} eV per atom")
print("all good")
```

Running it gives:

```
Rough parameters for Mo, subpicosecond pulses, vacuum
threshold fluence: 0.30 J/cm2
penetration depth delta: 20 nm
beam radius w (1/e2): 15 um
optimum F0/Fth, found by search: 7.389
e squared: 7.389
same with w = 40 um: 7.389
same at fixed energy, variable w: 7.389
optimum peak fluence: 2.217 J/cm2
pulse energy at optimum: 7.835 uJ
crater radius at optimum: 15.00 um
central depth at optimum: 40.0 nm
removed volume at optimum: 14.137 um3
relative mesh shift of volume (0.1 to 0.05 um): 5.1e-08
greatest efficiency: 1.804 um3/uJ
greatest efficiency, converted: 0.1083 mm3/(min W)
energy fraction outside crater: 0.1353
efficiency / greatest at F0/Fth = 1.5: 0.202
efficiency / greatest at F0/Fth = 2.0: 0.444
efficiency / greatest at F0/Fth = 4.0: 0.888
efficiency / greatest at F0/Fth = 15.0: 0.903
efficiency / greatest at F0/Fth = 30.0: 0.712
90 % window of F0/Fth: 4.13 to 15.20
uniform disc, optimum F/Fth: 2.718
uniform disc, greatest efficiency: 2.453 um3/uJ
Gaussian / disc greatest efficiency: 0.7358
second regime, assumed delta: 60 nm
second threshold 1.5 J/cm2: crossover 3.35 J/cm2
  optimum F0 2.22 J/cm2, F0/Fth 7.39
  greatest efficiency 1.804 um3/uJ
second threshold 1.0 J/cm2: crossover 1.83 J/cm2
  optimum F0 4.59 J/cm2, F0/Fth 15.31
  greatest efficiency 1.991 um3/uJ
number of pulses N: 100, incubation exponent S: 0.9
threshold after N pulses: 0.189 J/cm2
optimum peak fluence for a pulse at that threshold: 1.399 J/cm2
efficiency kept at old optimum / new greatest: 0.955
edge slope after 1 pulse: 0.00533
edge slope after N pulses: 0.533
efficiency change by tilted walls, next pulse after N: -2.1 %
optimum F0/Fth for next pulse after N, crater cut at the same peak fluence: 7.74
crater depth after N pulses: 4.00 um
Rayleigh range at 1.03 um wavelength: 686 um
pulse duration: 0.5 ps
sqrt(D t) in pulse for room-temperature equilibrium D, not the range of hot electrons: 5.2 nm
plume travel in pulse at 10 km/s: 5.0 nm
absorptance (rough): 0.4
all absorbed energy, also that left in the target, per removed atom: 21.4 eV
absorbed energy per atom at crater floor: 5.80 eV
cohesive energy (rough): 6.8 eV per atom
all good
```
